# Debugging a numerical check: Long-range kernel in real-time TDDFT: net force, instability and restoring term

```python
# Long-range (LRC) kernel f_xc = -alpha/q^2 in real time, Hartree atomic units.
# H_k = (p+k+A)^2/2 + 2 V1 cos(G0 x), A = A_ext + A_xc,
# A_xc'' + beta A_xc' + gamma A_xc = alpha j   (j: mean particle current, P = int j dt).
# Under test: net xc force density = n alpha P (not zero) at beta = gamma = 0; j = [D - z chi(z)] A, z = omega^2,
# chi = sum F/(Delta^2 - z), D = n - sum F (Drude weight); the modes solve
# Phi(z) = z[1 - alpha chi(z)] = gamma - alpha D; unstable for gamma < alpha D; if alpha chi(0) < 1, stable for
# 0 < gamma - alpha D < Phi_max, complex pair just above; friction: Im omega = -beta/(2 Phi').
import numpy as np
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf
from scipy.constants import physical_constants as pc

EV = pc['Hartree energy in eV'][0]
FS = pc['atomic unit of time'][0]*1e15
BOHR_CM = pc['Bohr radius'][0]*100
a, area, V1, Nk, alpha, gamma, beta = 6.0, 25.0, 0.1, 32, 1.0, 1e-3, 1e-4
G0 = 2*np.pi/a
G = G0*np.arange(-4, 5)
NG = len(G)
hop = np.eye(NG, k=1) + np.eye(NG, k=-1)
dens = 2/(a*area)
w = dens/Nk
dt, A0, Ap, Tp, wp = 0.1, 1e-6, 0.008, 400.0, 0.22

# ---- planar real-space force of the kernel anchored to the reference density n0
x = np.linspace(-9, 9, 1801); h = x[1]-x[0]
gauss = lambda m, s: np.exp(-(x-m)**2/(2*s*s))/(s*np.sqrt(2*np.pi))
parts = [(0.7, 0.8, 1.0), (0.3, -0.5, 0.6)]
n0 = gauss(0, 1.0); n1 = sum(c*gauss(m, s) for c, m, s in parts)
kern = 0.5*alpha*np.abs(x[:, None]-x[None, :])*h
force = lambda src: -np.sum(n1*np.gradient(kern@src, h))*h
F_def, F_self = force(n1-n0), force(n1)
F_erf = sum(0.5*alpha*c*erf(m/np.sqrt(2*(1+s*s))) for c, m, s in parts)
Pol = 0.5*erf(x/np.sqrt(2)) - sum(0.5*c*erf((x-m)/(s*np.sqrt(2))) for c, m, s in parts)
assert abs(F_def-F_erf) < 1e-4 and abs(F_self) < 1e-4
assert abs(alpha*np.sum(n0*Pol)*h-F_def) < 1e-4 and F_def > 0.05

# ---- bands and linear response
def grid(N, shift=0.5): return G0*((np.arange(N)+shift)/N-0.5)
def bands(k, V=V1):
    return np.linalg.eigh(V*hop[None] + 0.5*((k[:, None]+G)**2)[:, :, None]*np.eye(NG))
def curvature(k, d=3e-4):
    return (bands(k+d)[0]+bands(k-d)[0]-2*bands(k)[0])/d**2
def transitions(k, occ, nb=NG):
    e, U = bands(k)
    p = np.einsum('kgn,kg,kgm->knm', U, k[:, None]+G, U)
    n, m = np.triu_indices(nb, 1)
    df = occ[:, n]-occ[:, m]; keep = df > 0
    return (e[:, m]-e[:, n])[keep], p[:, n, m][keep], df[keep]
class Response:
    def __init__(s, k, occ, nb=NG):
        s.De, p, df = transitions(k, occ, nb)
        s.F = 2*(dens/len(k))*df*p*p/s.De
        s.D = dens-s.F.sum(); s.top = s.De.min()**2*(1-1e-10)
    def chi(s, z): return np.sum(s.F/(s.De**2-z))
    def phi(s, z, al=alpha): return z*(1-al*s.chi(z))
    def dphi(s, z): return 1-alpha*np.sum(s.F*s.De**2/(s.De**2-z)**2)
    def peak(s): return brentq(s.dphi, 0, s.top, xtol=1e-15)
    def root(s, g, lo, hi, al=alpha):
        return brentq(lambda z: s.phi(z, al)-(g-al*s.D), lo, hi, xtol=1e-15)
def eigenmodes(occ, al, g, b=0.0, nb=NG):
    # linearized density matrix + field; k>0 with double weight; exponents s of exp(s t)
    De, p, df = transitions(k[k > 0], occ[k > 0], nb); M = len(De); i = np.arange(M)
    L = np.zeros((2*M+2, 2*M+2))
    L[i, M+i] = De; L[M+i, i] = -De; L[M+i, 2*M] = -df*p
    L[2*M, 2*M+1] = 1; L[2*M+1, i] = al*4*w*p
    L[2*M+1, 2*M] = al*dens-g; L[2*M+1, 2*M+1] = -b
    return np.linalg.eigvals(L)
def filled(N):
    o = np.zeros((N, NG)); o[:, 0] = 1
    return o

k = grid(Nk); occ0 = filled(Nk)
q = G0/2-np.abs(k); fc = np.where(q < G0/6, 0.01*np.cos(3*np.pi*q/G0)**2, 0.0)
occ1 = filled(Nk); occ1[:, 0] -= fc; occ1[:, 1] += fc
R0, R1, R2 = Response(k, occ0), Response(k, occ1), Response(k, occ0, 2)
assert abs(R0.D) < 1e-9*dens
D1_fd = w*np.sum(occ1*curvature(k))
assert abs(D1_fd/R1.D-1) < 1e-4 and R1.D > 0
Dc = []
for sh in (0.0, 0.5):
    kc = grid(6, sh); Dc.append(Response(kc, filled(6)).D)
    assert abs(Dc[-1]-dens*curvature(kc)[:, 0].mean()) < 1e-5*dens
assert Dc[0]*Dc[1] < 0
gap = np.diff(bands(np.array([G0/2]))[0][0, :2])[0]
chi0 = R0.chi(0); ac = 1/chi0
zm0, zm1 = R0.peak(), R1.peak(); pm0, pm1 = R0.phi(zm0), R1.phi(zm1)
Om = np.sqrt(R0.root(0, zm0, R0.top)); Omg = np.sqrt(R0.root(gamma, zm0, R0.top))
shift1 = gamma/(2*Om*R0.dphi(Om**2))
assert abs(shift1/(Omg-Om)-1) < 0.1 and Omg < Om
lam1 = np.sqrt(-R1.root(0, -1, 0)); lam1a = np.sqrt(alpha*R1.D/(1-alpha*R1.chi(0)))
assert abs(lam1a/lam1-1) < 0.01
slow1 = np.sqrt(R1.root(gamma, 0, zm1)); slow0 = np.sqrt(R0.root(gamma, 0, zm0))
lam2 = np.sqrt(-R2.root(0, -1, 0))
assert R2.D > 0 and abs(eigenmodes(occ0, alpha, 0, nb=2).real.max()/lam2-1) < 1e-6
# edges of the stability window
g_lo = 0.9*alpha*R1.D
assert abs(eigenmodes(occ1, alpha, g_lo).real.max()/np.sqrt(-R1.root(g_lo, -1, 0))-1) < 1e-5
assert eigenmodes(occ1, alpha, 1.1*alpha*R1.D).real.max() < 1e-8
assert eigenmodes(occ0, alpha, 0.99*pm0).real.max() < 1e-8
assert eigenmodes(occ0, alpha, 1.01*pm0).real.max() > 1e-3
g_big = 1.1*pm0
c2 = 2*alpha*np.sum(R0.F*R0.De**2/(R0.De**2-zm0)**3)
zc = zm0+1j*np.sqrt(2*(g_big-pm0)/c2)
for _ in range(60): zc -= (R0.phi(zc)-(g_big-alpha*R0.D))/R0.dphi(zc)
omc = np.sqrt(zc)
assert abs(eigenmodes(occ0, alpha, g_big).real.max()/omc.imag-1) < 1e-6
# critical alpha; tolerance 1e-5 because the marginal root scales as sqrt(round-off)
assert eigenmodes(occ0, 0.9*ac, 0).real.max() < 1e-5
lam_c = np.sqrt(-R0.root(0, -10, -1e-6, 1.1*ac))
assert abs(eigenmodes(occ0, 1.1*ac, 0).real.max()/lam_c-1) < 1e-5
lam_cg = eigenmodes(occ0, 1.1*ac, gamma).real.max()
assert lam_cg > 1e-3
sb = eigenmodes(occ0, alpha, gamma, beta); fric = []
for o in (slow0, Omg):
    fric.append(-beta/(2*R0.dphi(o*o)))
    assert abs(sb[np.argmin(abs(sb-1j*o))].real/fric[-1]-1) < 0.01
assert fric[0] < 0 < fric[1]

# ---- nonlinear propagation (symmetric splitting); a run is frozen once |A_xc| > G0
def propagate(V, al, g, occ, kick, amp, nstep, nforce=0):
    U = bands(k, V)[1][:, :, :2].transpose(0, 2, 1)
    psi = (np.sqrt(w*occ)[..., None]*U[None]).astype(complex); shp = psi.shape
    Uh, Uf = expm(-0.5j*dt*V*hop), expm(-1j*dt*V*hop)
    psi = psi@Uh
    A = np.zeros(len(al)); Pi = A.copy(); kG = (k[:, None]+G)[None]
    As = np.zeros((nstep, len(al))); js = As.copy(); fl = np.zeros((nforce, len(al))); snap = None
    for m in range(nstep):
        t = (m+0.5)*dt
        env = np.sin(np.pi*t/Tp)**2*np.sin(wp*t) if t < Tp else 0.0
        v = kG+(A+kick+amp*env)[:, None, None]
        j = ((psi.real**2+psi.imag**2).sum(2)*v).sum((1, 2))
        As[m] = A; js[m] = j
        psi *= np.exp(-0.5j*dt*v*v)[:, :, None, :]
        Pi = np.where(np.abs(A) < G0, Pi+dt*(al*j-g*A), 0.0)
        if m < nforce:
            fl[m] = 2*V*G0*(psi[..., 1:].conj()*psi[..., :-1]).imag.sum((1, 2, 3))
        if m+1 == round(Tp/dt): snap = (psi@Uh, A+0.5*dt*Pi)
        psi = (psi.reshape(-1, NG)@Uf).reshape(shp); A = A+dt*Pi
    return (np.arange(nstep)+0.5)*dt, As, js, fl, snap
one = np.ones(1)
tg, Ag = propagate(0.0, alpha*one, 0*one, occ0[None, :, :2], A0*one, 0*one, 600)[:2]
lam_gas = np.sqrt(alpha*dens)
assert abs((A0+Ag[-1, 0])/(A0*np.cosh(lam_gas*tg[-1]))-1) < 1e-3
# runs: 0 no kernel, 1 LRC, 2 LRC+gamma, 3 carriers, 4 carriers+gamma, 5 large gamma, 6-7 pulse
al = alpha*np.array([0, 1, 1, 1, 1, 1, 1, 1.])
gm = np.array([0, 0, gamma, 0, gamma, g_big, 0, gamma])
oc = np.array([occ0, occ0, occ0, occ1, occ1, occ0, occ0, occ0])[:, :, :2]
kick = A0*np.array([1, 1, 1, 1, 1, 1, 0, 0.]); amp = Ap*np.array([0, 0, 0, 0, 0, 0, 1, 1.])
t, A, J, fl, snap = propagate(V1, al, gm, oc, kick, amp, 24000, 1000)
res = (J[1:1001]-J[:1000])/dt-fl
pred = dens*alpha*np.cumsum(J[:1000, 1])*dt
assert abs(res[:, 0]).max() < 1e-4*abs(fl[:, 0]).max()
assert abs(res[:, 1]-pred).max() < 1e-4*abs(pred).max()
viol = abs(res[:, 1]).max()/abs(fl[:, 1]).max()
assert viol > 0.01
win = np.hanning(len(t))
def line(s, lo, hi):
    s = s-np.sum(win*s)/win.sum(); N = 2**21
    y = abs(np.fft.rfft(win*s, N)); d = 2*np.pi/(N*dt)
    i = int(lo/d)+np.argmax(y[int(lo/d):int(hi/d)])
    return d*(i+0.5*(y[i-1]-y[i+1])/(y[i-1]-2*y[i]+y[i+1]))
def rate(s):
    i0, i1 = np.argmax(s > 100*A0), np.argmax(s > 1000*A0)
    return np.polyfit(t[i0:i1], np.log(s[i0:i1]), 1)[0]
def runaway(s):
    assert (abs(s) > G0/4).any()
    return t[np.argmax(abs(s) > G0/4)]
mean1 = np.sum(win*A[:, 1])/win.sum()/A0; mean1f = alpha*chi0/(1-alpha*chi0)
assert abs(mean1/mean1f-1) < 0.01 and abs(A[:, [1, 2, 4]]).max() < 3*A0
Om_t, Omg_t = line(J[:, 1], 0.1, R0.De.min()), line(J[:, 2], 0.1, R0.De.min())
assert abs(Om_t-Om) < 2e-4 and abs((Omg_t-Om_t)-(Omg-Om)) < 1e-4
slow_t = line(A[:, 4], 0.01, 0.1)
assert abs(slow_t-slow1) < 2e-4
lam_t = rate(abs(A0+A[:, 3]))
assert abs(lam_t/lam1-1) < 0.01
osc_t = rate(abs(np.gradient(A[:, 5], dt)-1j*omc.conjugate()*A[:, 5])/(2*omc.real))
assert abs(osc_t/omc.imag-1) < 0.02
fx = dens*np.gradient(A[:, 4], dt)/A0; frms = np.sqrt(np.mean(fx**2))
assert abs(fx.mean()) < 0.05*frms
ks = k+snap[1][6]
pop = abs(np.einsum('kg,kgm->km', snap[0][6, :, 0], bands(ks)[1]))**2
Dp = np.sum(pop*curvature(ks))
assert Dp > 1e-5 and abs(A[:, 7]).max() < 0.05
t3, t6 = runaway(A[:, 3]), runaway(A[:, 6])

print(f"a {a} bohr, S {area} bohr^2, V1 {V1} Ha, {NG} plane waves, Nk {Nk}, G0 {G0:.4f} 1/bohr")
print(f"alpha {alpha}, gamma {gamma} au, beta {beta} au, dt {dt} au, T {len(t)*dt:.0f} au, kick A0 {A0} au")
print("slab (1 e/bohr^2): n0 Gaussian sigma 1 bohr; n parts (weight, centre, sigma)", parts)
print(f"slab force: quadrature {F_def:.5f}, erf form {F_erf:.5f}, self part {F_self:.0e} au")
print(f"density n {dens:.6f} bohr^-3; uniform-gas rate {lam_gas:.5f} au, e-fold {FS/lam_gas:.3f} fs")
print(f"gap {gap:.5f} Ha = {gap*EV:.3f} eV; lowest grid transition {R0.De.min():.5f} Ha")
print(f"chi(0) {chi0:.5f}, eps_KS {1+4*np.pi*chi0:.4f}, alpha_c {ac:.4f}")
print(f"eps with LRC {1+4*np.pi*chi0/(1-alpha*chi0):.4f}")
print(f"D/n filled band {R0.D/dens:.1e}; Nk=6 unshifted {Dc[0]/dens:.3e}, shifted {Dc[1]/dens:.3e}")
print(f"exciton: root {Om:.5f} Ha, propagation {Om_t:.5f} Ha, binding {(gap-Om)*EV:.3f} eV")
print(f"mean A_xc/A0: formula {mean1f:.4f}, propagation {mean1:.4f}")
print(f"max xc force / max lattice force (first 100 au) {viol:.4f}")
print(f"carriers: peak occupation 0.01 within G0/6 of edge, {2*fc.mean():.5f} per cell")
print(f"carrier density {w*fc.sum()/BOHR_CM**3:.3e} cm^-3")
print(f"carriers: D {R1.D:.4e} au (curvature {D1_fd:.4e}), chi(0) {R1.chi(0):.5f}")
print(f"growth rate: root {lam1:.5f}, estimate {lam1a:.5f}, propagation {lam_t:.5f} au")
print(f"e-folding time {1/lam1:.1f} au = {FS/lam1:.2f} fs; |A_xc| > G0/4 at {t3:.0f} au = {t3*FS:.1f} fs")
print(f"two bands only: D {R2.D:.4e} au, rate {lam2:.5f} au, e-fold {FS/lam2:.2f} fs")
print(f"Phi_max filled band {pm0:.5f} au at omega {np.sqrt(zm0):.5f} Ha")
print(f"gamma window with carriers: {alpha*R1.D:.4e} to {alpha*R1.D+pm1:.5f} au")
print(f"slow mode with carriers: root {slow1:.5f}, propagation {slow_t:.5f} Ha; filled band {slow0:.5f} Ha")
print(f"max |A_xc|/A0: LRC {abs(A[:,1]).max()/A0:.3f}, carriers+gamma {abs(A[:,4]).max()/A0:.3f}")
print(f"Phi'(Omega^2) {R0.dphi(Om**2):.4f}; exciton with gamma {Omg:.5f} Ha")
print(f"exciton shift: first order {shift1:.3e}, root {Omg-Om:.3e}, propagation {Omg_t-Om_t:.3e} Ha")
print(f"exciton shift {(Omg-Om)*EV*1e3:.1f} meV")
print(f"xc force density / A0 with gamma: rms {frms:.3e}, time mean {fx.mean():.1e} au")
print(f"gamma = 1.1 Phi_max = {g_big:.5f} au: omega {omc.real:.5f} + {omc.imag:.5f}i Ha, propagation rate {osc_t:.5f} au")
print(f"alpha = 1.1 alpha_c: rate {lam_c:.5f} au, with gamma {lam_cg:.5f} au")
print(f"friction Im omega: slow mode {fric[0]:.3e}, exciton {fric[1]:.3e} au")
print(f"pulse: amplitude {Ap} au, omega {wp} Ha, length {Tp:.0f} au, sin^2 envelope")
print(f"after pulse: {pop[:,1:].sum()*a*area:.5f} excited per cell, D {Dp:.3e} au")
print(f"pulse, no gamma: |A_xc| > G0/4 at {t6:.0f} au = {t6*FS:.1f} fs")
print(f"pulse, gamma: max |A_xc| {abs(A[:,7]).max():.4f} au; G0/4 {G0/4:.4f} au")
print("tests ok")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 171, in <module>
    assert abs(mean1/mean1f-1) < 0.01 and abs(A[:, [1, 2, 4]]).max() < 3*A0
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The propagation started from eigenvectors of H_k, which differ at order dt² from the stationary states of the split-operator step actually iterated. The cross term of this mismatch with the kick amplitude leaves a small constant current, linear in A₀ and in dt² (diagnosed by analysis, estimated at a few 10⁻⁵ nA₀); at γ = 0 the marginal mode integrates it twice, so A_xc drifts as t² and spoils the mean. The runs now start from the eigenvectors of the one-step propagator, and the potential propagators are made exactly inversion symmetric so that an asymmetry from their own round-off cannot feed the same mode. No tested quantity or tolerance is changed; the failed assert is only split in two.

The change:

```diff
@@ -120,8 +120,12 @@
 
 # ---- nonlinear propagation (symmetric splitting); a run is frozen once |A_xc| > G0
+def mirror(M): return 0.5*(M+M[::-1, ::-1])   # exact inversion symmetry G -> -G in floats
 def propagate(V, al, g, occ, kick, amp, nstep, nforce=0):
-    U = bands(k, V)[1][:, :, :2].transpose(0, 2, 1)
+    Uh, Uf = mirror(expm(-0.5j*dt*V*hop)), mirror(expm(-1j*dt*V*hop))
+    # start from the stationary states of the one-step propagator exp(-i theta): it is
+    # complex symmetric, so -Im = sin(theta) is real symmetric, and theta < pi/2 keeps the order
+    step = np.einsum('ag,kg,gb->kab', Uh, np.exp(-0.5j*dt*(k[:, None]+G)**2), Uh)
+    U = np.linalg.eigh(-step.imag)[1][:, :, :2].transpose(0, 2, 1)
     psi = (np.sqrt(w*occ)[..., None]*U[None]).astype(complex); shp = psi.shape
-    Uh, Uf = expm(-0.5j*dt*V*hop), expm(-1j*dt*V*hop)
     psi = psi@Uh
     A = np.zeros(len(al)); Pi = A.copy(); kG = (k[:, None]+G)[None]
@@ -169,19 +173,20 @@
     return t[np.argmax(abs(s) > G0/4)]
 mean1 = np.sum(win*A[:, 1])/win.sum()/A0; mean1f = alpha*chi0/(1-alpha*chi0)
-assert abs(mean1/mean1f-1) < 0.01 and abs(A[:, [1, 2, 4]]).max() < 3*A0
+assert abs(mean1/mean1f-1) < 0.01, (mean1, mean1f)
+assert abs(A[:, [1, 2, 4]]).max() < 3*A0, abs(A[:, [1, 2, 4]]).max(0)/A0
 Om_t, Omg_t = line(J[:, 1], 0.1, R0.De.min()), line(J[:, 2], 0.1, R0.De.min())
-assert abs(Om_t-Om) < 2e-4 and abs((Omg_t-Om_t)-(Omg-Om)) < 1e-4
+assert abs(Om_t-Om) < 2e-4 and abs((Omg_t-Om_t)-(Omg-Om)) < 1e-4, (Om_t, Om, Omg_t, Omg)
 slow_t = line(A[:, 4], 0.01, 0.1)
-assert abs(slow_t-slow1) < 2e-4
+assert abs(slow_t-slow1) < 2e-4, (slow_t, slow1)
 lam_t = rate(abs(A0+A[:, 3]))
-assert abs(lam_t/lam1-1) < 0.01
+assert abs(lam_t/lam1-1) < 0.01, (lam_t, lam1)
 osc_t = rate(abs(np.gradient(A[:, 5], dt)-1j*omc.conjugate()*A[:, 5])/(2*omc.real))
-assert abs(osc_t/omc.imag-1) < 0.02
+assert abs(osc_t/omc.imag-1) < 0.02, (osc_t, omc)
 fx = dens*np.gradient(A[:, 4], dt)/A0; frms = np.sqrt(np.mean(fx**2))
-assert abs(fx.mean()) < 0.05*frms
+assert abs(fx.mean()) < 0.05*frms, (fx.mean(), frms)
 ks = k+snap[1][6]
 pop = abs(np.einsum('kg,kgm->km', snap[0][6, :, 0], bands(ks)[1]))**2
 Dp = np.sum(pop*curvature(ks))
-assert Dp > 1e-5 and abs(A[:, 7]).max() < 0.05
+assert Dp > 1e-5 and abs(A[:, 7]).max() < 0.05, (Dp, abs(A[:, 7]).max())
 t3, t6 = runaway(A[:, 3]), runaway(A[:, 6])
 
```

After the repair:

```
a 6.0 bohr, S 25.0 bohr^2, V1 0.1 Ha, 9 plane waves, Nk 32, G0 1.0472 1/bohr
alpha 1.0, gamma 0.001 au, beta 0.0001 au, dt 0.1 au, T 2400 au, kick A0 1e-06 au
slab (1 e/bohr^2): n0 Gaussian sigma 1 bohr; n parts (weight, centre, sigma) [(0.7, 0.8, 1.0), (0.3, -0.5, 0.6)]
slab force: quadrature 0.10015, erf form 0.10015, self part -2e-17 au
density n 0.013333 bohr^-3; uniform-gas rate 0.11547 au, e-fold 0.209 fs
gap 0.19835 Ha = 5.397 eV; lowest grid transition 0.19911 Ha
chi(0) 0.23036, eps_KS 3.8948, alpha_c 4.3410
eps with LRC 4.7613
D/n filled band 1.3e-11; Nk=6 unshifted -8.387e-03, shifted 8.360e-03
exciton: root 0.18457 Ha, propagation 0.18457 Ha, binding 0.375 eV
mean A_xc/A0: formula 0.2993, propagation 0.2993
max xc force / max lattice force (first 100 au) 0.2428
carriers: peak occupation 0.01 within G0/6 of edge, 0.00334 per cell
carrier density 1.500e+20 cm^-3
carriers: D 1.1018e-04 au (curvature 1.1018e-04), chi(0) 0.22777
growth rate: root 0.01194, estimate 0.01195, propagation 0.01194 au
e-folding time 83.8 au = 2.03 fs; |A_xc| > G0/4 at 1087 au = 26.3 fs
two bands only: D 3.6931e-04 au, rate 0.02187 au, e-fold 1.11 fs
Phi_max filled band 0.01262 au at omega 0.15432 Ha
gamma window with carriers: 1.1018e-04 to 0.01287 au
slow mode with carriers: root 0.03407, propagation 0.03407 Ha; filled band 0.03619 Ha
max |A_xc|/A0: LRC 0.565, carriers+gamma 0.558
Phi'(Omega^2) -4.2959; exciton with gamma 0.18391 Ha
exciton shift: first order -6.306e-04, root -6.593e-04, propagation -6.595e-04 Ha
exciton shift -17.9 meV
xc force density / A0 with gamma: rms 4.225e-04, time mean 2.7e-06 au
gamma = 1.1 Phi_max = 0.01388 au: omega 0.15732 + 0.01580i Ha, propagation rate 0.01580 au
alpha = 1.1 alpha_c: rate 0.07038 au, with gamma 0.06702 au
friction Im omega: slow mode -6.607e-05, exciton 1.268e-05 au
pulse: amplitude 0.008 au, omega 0.22 Ha, length 400 au, sin^2 envelope
after pulse: 0.00931 excited per cell, D 2.604e-04 au
pulse, no gamma: |A_xc| > G0/4 at 1171 au = 28.3 fs
pulse, gamma: max |A_xc| 0.0052 au; G0/4 0.2618 au
tests ok
```
